# Solution key: width of antiparallel stripe domains at unscreened interfaces

**Conventions and premises.** SI units are used, and all permittivities $\varepsilon$ are relative to $\varepsilon_0$. A ferroelectric film of thickness $d$ occupies $-d/2<z<d/2$. Its spontaneous polarization is $+P$ or $-P$ along $z$ in alternating stripes of width $w$, so the lateral period is $2w$. The walls are abrupt planes normal to $x$, with energy $\gamma_w$ per wall area. On top of the fixed $\pm P$, the film responds linearly, with permittivity $\varepsilon_a$ along $x$ and $\varepsilon_c$ along $z$.

Films alternate with layers of an isotropic linear dielectric (the spacers) of thickness $b$ and permittivity $\varepsilon_e$. The stripes have the same lateral positions in every film. There is no free charge anywhere, which is the meaning of "unscreened". Energies are stated per lateral area for one film together with one spacer.

## Problem 1. The interface charge

Find the Fourier series of the bound charge that the spontaneous polarization leaves on the upper face of a film.

**Solution.** The bound charge density is the component of the polarization along the outward normal. On the upper face it equals $+P$ for $0<x<w$ and $-P$ for $-w<x<0$, repeated with period $2w$. On the lower face the normal is reversed, and so is the charge. The walls carry no charge because $P$ is parallel to them.

The pattern is odd in $x$, so it is a sine series with coefficients

$$\sigma_n=\frac{2}{w}\int_0^w P\sin\frac{n\pi x}{w}\,dx=\frac{2P}{n\pi}\left[1-(-1)^n\right].$$

Even $n$ drop out, and

$$\sigma(x)=\sum_{n\ \mathrm{odd}}\sigma_n\sin k_nx,\qquad \sigma_n=\frac{4P}{n\pi},\qquad k_n=\frac{n\pi}{w}.$$

There is no term with $n=0$, because up and down stripes have equal widths.

## Problem 2. The potential of one harmonic

The upper face of each film carries $\sigma_n\sin k_nx$ and the lower face carries the opposite charge. Find the potential amplitude $V_n$ at the upper face.

**Solution.** Write $k$ for $k_n$. Inside the film, Gauss's law for the linear response reads

$$\varepsilon_a\frac{\partial^2\phi}{\partial x^2}+\varepsilon_c\frac{\partial^2\phi}{\partial z^2}=0.$$

A potential proportional to $\sin kx$ therefore varies along $z$ as $e^{\pm qz}$ with $q=k\sqrt{\varepsilon_a/\varepsilon_c}$. In the spacer the corresponding rate is $k$.

The charges are odd under reflection in the midplane of a film. They are also odd under reflection in the midplane of a spacer, since the spacer has an upper film face below it and a lower film face above it. The potential shares this symmetry:

$$\phi=V_n\sin kx\,\frac{\sinh qz}{\sinh(qd/2)}\quad\text{(film)},$$

$$\phi=V_n\sin kx\,\frac{\sinh\left[k(d/2+b/2-z)\right]}{\sinh(kb/2)}\quad\text{(spacer above it)}.$$

Both expressions equal $V_n\sin kx$ at $z=d/2$, so the potential is continuous. The linear displacement $-\varepsilon_0\varepsilon\,\partial\phi/\partial z$ must increase by the bound charge $\sigma_n\sin kx$ on crossing the face upward:

$$\varepsilon_0kV_n\left[\varepsilon_e\coth\frac{kb}{2}+\sqrt{\varepsilon_a\varepsilon_c}\,\coth\frac{qd}{2}\right]=\sigma_n,$$

where $\varepsilon_cq=k\sqrt{\varepsilon_a\varepsilon_c}$ was used. Calling the bracket $B_n$,

$$V_n=\frac{\sigma_n}{\varepsilon_0k_nB_n}.$$

The lower face has charge and potential both reversed, so its condition is the same.

## Problem 3. The energy of one harmonic

Show that the harmonic costs the energy $\sigma_n^2/(2\varepsilon_0k_nB_n)$ per area.

**Solution.** The field itself stores $\varepsilon_0E^2/2$ per volume. The linearly induced polarization stores $\varepsilon_0(\varepsilon-1)E^2/2$ for each field component. Together the density is $\varepsilon_0\varepsilon E^2/2$ for each component.

The average of $\sin^2kx$ or $\cos^2kx$ over $x$ is $1/2$. With $\varepsilon_ak^2=\varepsilon_cq^2$, the film contributes

$$\frac{\varepsilon_0V_n^2\varepsilon_cq^2}{4\sinh^2(qd/2)}\int_{-d/2}^{d/2}\left(\sinh^2qz+\cosh^2qz\right)dz
=\frac{\varepsilon_0V_n^2}{2}\,k\sqrt{\varepsilon_a\varepsilon_c}\,\coth\frac{qd}{2}.$$

The integral follows from $\sinh^2u+\cosh^2u=\cosh2u$ and $\sinh2u=2\sinh u\cosh u$. The same steps give $\tfrac12\varepsilon_0V_n^2k\varepsilon_e\coth(kb/2)$ for the spacer. The sum is

$$u_n=\frac{\varepsilon_0k_nB_nV_n^2}{2}=\frac{\sigma_nV_n}{2}=\frac{\sigma_n^2}{2\varepsilon_0k_nB_n}.$$

This covers both faces of the film; each face accounts for $\sigma_nV_n/4$.

## Problem 4. The stray energy for thick layers

Sum the harmonics when both layers are thick enough to replace every $\coth$ by 1.

**Solution.** Different harmonics are orthogonal over the period, so their energies add. In the stated limit $B_n$ becomes the same number for all $n$,

$$s=\varepsilon_e+\sqrt{\varepsilon_a\varepsilon_c}.$$

Inserting $\sigma_n=4P/(n\pi)$ and $k_n=n\pi/w$ gives

$$U_\infty=\sum_{n\ \mathrm{odd}}\frac{16P^2}{n^2\pi^2}\,\frac{w}{2\varepsilon_0n\pi s}
=\frac{8P^2w}{\pi^3\varepsilon_0s}\sum_{n\ \mathrm{odd}}\frac1{n^3}.$$

The even terms of $\zeta(3)=\sum_{n\ge1}n^{-3}$ add up to $\zeta(3)/8$, so the odd terms add up to $7\zeta(3)/8$. Hence

$$U_\infty=\frac{7\zeta(3)\,P^2w}{\pi^3\varepsilon_0\left(\varepsilon_e+\sqrt{\varepsilon_a\varepsilon_c}\right)}.$$

The first harmonic carries the fraction $8/[7\zeta(3)]$ of this energy, which is 0.951.

## Problem 5. A bound for finite layers

Let $U$ be the stray energy with the full $B_n$. Bound $U/U_\infty$ from both sides.

**Solution.** For positive arguments $\coth$ exceeds 1 and decreases. The smallest argument that occurs in any $B_n$ belongs to $n=1$ and is

$$x_1=\min\left(\frac{\pi b}{2w},\ \frac{\pi d}{2w}\sqrt{\frac{\varepsilon_a}{\varepsilon_c}}\right).$$

It follows that $s<B_n\le s\coth x_1$ for every odd $n$. Each $u_n$ is inversely proportional to $B_n$, so

$$\tanh x_1\le\frac{U}{U_\infty}<1.$$

The relative reduction of the stray energy is therefore at most

$$1-\tanh x_1=\frac{2}{e^{2x_1}+1}.$$

For the stray energy to be close to $U_\infty$ it is thus sufficient that $x_1\gg1$, that is, $b\gg w$ and $d\sqrt{\varepsilon_a/\varepsilon_c}\gg w$.

## Problem 6. The equilibrium width

Balance the thick-layer stray energy against the wall energy.

**Solution.** There is one wall per width $w$, and each wall has area $d$ per unit length along the stripe. The wall energy per lateral area is therefore $\gamma_wd/w$, and the total is

$$F(w)=\frac{7\zeta(3)P^2}{\pi^3\varepsilon_0s}\,w+\frac{\gamma_wd}{w}.$$

Setting $dF/dw=0$ makes the two terms equal. The second derivative $2\gamma_wd/w^3$ is positive, so the stationary point is a minimum:

$$\boxed{\,w^2=\frac{\pi^3\varepsilon_0\left(\varepsilon_e+\sqrt{\varepsilon_a\varepsilon_c}\right)\gamma_w}{7\zeta(3)P^2}\,d\,}$$

This is the Kittel law. In terms of the length

$$\ell=\frac{\pi^3\varepsilon_0s\gamma_w}{7\zeta(3)P^2}$$

it reads $w=\sqrt{\ell d}$, with $w/d=\sqrt{\ell/d}$. Therefore $w\ll d$ means $d\gg\ell$. The energy at the minimum is $F=2\gamma_wd/w=2\gamma_w\sqrt{d/\ell}$.

A film with two free faces in vacuum has $\varepsilon_e=1$ and $b\to\infty$. The factor in the law is then $1+\sqrt{\varepsilon_a\varepsilon_c}$.

## Problem 7. A PbTiO₃/SrTiO₃ superlattice

Each PbTiO₃ film and each SrTiO₃ spacer is 100 unit cells thick. The layers are assumed to keep their bulk lattice constants, with the $c$ axis of PbTiO₃ along $z$. Compiled values are:

| Quantity | Value | Source |
|---|---|---|
| PbTiO₃, $a$ | 3.904 Å | Wikipedia listing, 300 K |
| PbTiO₃, $c$ | 4.152 Å | Wikipedia listing, 300 K |
| SrTiO₃, $a$ | 3.905 Å | Yubo Zhang 2017, room temperature |
| SrTiO₃, static $\varepsilon_e$ | 310 | Jiawang Hong 2013, room temperature |

The remaining parameters are assumed for a model film: $P$ = 0.7 C/m², $\gamma_w$ = 0.1 J/m², $\varepsilon_a$ = 120 and $\varepsilon_c$ = 40.

(a) Find the domain width. (b) Check the thick-layer limit. (c) Replace the spacers by vacuum half-spaces around a single film and compare. (d) Find the width when both layers are made two and four times as thick.

**Solution (a).** The thicknesses are $d$ = 41.5 nm and $b$ = 39.0 nm. The permittivity factor is $s$ = 379, of which SrTiO₃ supplies the fraction 0.817. The characteristic length is $\ell$ = 2.53 nm, and the Kittel law gives

$w=\sqrt{\ell d}$ = 10.2 nm.

This is 26.2 in-plane lattice constants of PbTiO₃. The stray energy and the wall energy are each 0.405 J/m², so the total is 0.811 J/m² per film and spacer.

**Solution (b).** The thickness ratios are $d/w$ = 4.05 and $b/w$ = 3.81. Since $b<d\sqrt{\varepsilon_a/\varepsilon_c}$ here, the spacer sets $x_1=\pi b/(2w)$ = 5.99. By Problem 5 the finite layers lower the stray energy at this width by a fraction of at most 1.25 × 10⁻⁵.

The width itself can be checked by minimising the sum of the full $u_n$ and the wall energy. With the first twenty odd harmonics, and $w$ sought between half and twice the Kittel value, the minimum lies at 10.2 nm. It differs from the Kittel value by less than 0.1 percent.

**Solution (c).** For the single film in vacuum, $s$ changes to $1+\sqrt{\varepsilon_a\varepsilon_c}$ = 70.3. The same assumed film parameters then give $w$ = 4.41 nm. The SrTiO₃ environment widens the domains by the factor

$$\sqrt{\frac{\varepsilon_e+\sqrt{\varepsilon_a\varepsilon_c}}{1+\sqrt{\varepsilon_a\varepsilon_c}}},$$

which is 2.32. The larger exterior permittivity lowers the stray energy at a given width, so fewer walls are needed.

**Solution (d).** The length $\ell$ does not depend on the thickness, so $w$ grows as $\sqrt d$. The last column is the bound of Problem 5.

| Unit cells per layer | $d$ (nm) | $w$ (nm) | $d/w$ | Largest relative reduction of stray energy |
|---|---|---|---|---|
| 100 | 41.5 | 10.2 | 4.05 | 1.25 × 10⁻⁵ |
| 200 | 83.0 | 14.5 | 5.73 | 8.77 × 10⁻⁸ |
| 400 | 166 | 20.5 | 8.11 | 7.85 × 10⁻¹¹ |

Fourfold thickness doubles the domain width. It also doubles $d/w$ and $b/w$, so the bound becomes smaller along the table. These widths belong to the model with the assumed $P$, $\gamma_w$, $\varepsilon_a$ and $\varepsilon_c$; at fixed values of the other quantities, $w$ scales as $\sqrt{\gamma_w}/P$.